Infrared-Allowed Vibrations of the Octahedral H8Si8O12 Cage

**Problem**

The cage H8Si8O12 is a closed piece of a silicon–oxygen network. In its idealized form, with the origin at the centre and x, y, z along the cube axes, the nuclei rest at

H: (±h, ±h, ±h)
Si: (±a, ±a, ±a)
O: (0, ±b, ±b), (±b, 0, ±b), (±b, ±b, 0)

with all sign choices and h > a > 0, b > 0. Every atom of one element has the same isotopic mass. The point group is then Oh, with 48 operations. Treat the vibrations as harmonic and the electric dipole moment as linear in the displacements. The algebra is in atomic units.

(a) How often does each symmetry species of Oh occur among the vibrations?

(b) Which species can absorb infrared light in a fundamental transition, and how many levels does this allow?

(c) Confirm the number of allowed levels from the site symmetries of the atoms, without the characters of the whole cage.

(d) Find the oscillator strengths of the allowed levels and their sum if each atom carries a fixed point charge and the cage is neutral.

(e) How does the count change if all oxygen atoms shift sideways so that Oh is lowered to Th, and if one hydrogen atom is replaced by a heavier isotope?

(f) Examine the results for a spring model with h = 2.35, a = 1.50 and b = 1.90 angstrom, using the model parameters given in the solution.

**Solution**

**(a) Species of the vibrations**

Each operation R of Oh permutes the three cube axes and reverses some of them. Its 3×3 matrix has one entry ±1 in each row and column. Four numbers characterize it: the determinant δ, the sign p of the axis permutation, the trace t, and the number m of axes mapped onto themselves, with or without reversal. Let N be the number of atoms that R leaves in place. C2 denotes a half turn about a cube axis, and C2' one about an axis such as (0,1,1).

class: δ, p, t, m, N
E: +1, +1, 3, 3, 28
8 C3: +1, +1, 0, 0, 4
3 C2: +1, +1, −1, 3, 0
6 C4: +1, −1, 1, 1, 0
6 C2': +1, −1, −1, 1, 2
i: −1, +1, −3, 3, 0
8 S6: −1, +1, 0, 0, 0
3 σh: −1, +1, 1, 3, 4
6 S4: −1, −1, −1, 1, 0
6 σd: −1, −1, 1, 1, 10

The last column follows from the positions. A C3 axis passes through two H and two Si atoms. A C2' axis passes through two O atoms. No atom lies on a cube axis, so C4 and C2 move all atoms. The operations i, S4 and S6 leave just the origin in place, which is empty. The plane x = 0, a σh plane, contains the four atoms (0, ±b, ±b). The plane y = z, a σd plane, contains four H, four Si and the two O atoms (0,b,b) and (0,−b,−b), ten in all.

The characters of the ten species can be written with the same numbers:

A1g: 1; A2g: p; Eg: m − 1; T1g: δt; T2g: pδt
A1u: δ; A2u: pδ; Eu: δ(m − 1); T1u: t; T2u: pt

Here t belongs to an ordinary vector, and m − 1 to the permutations of the three axes after the invariant sum is removed. Both are irreducible, because their squares sum to the group order:

Σ t² = 9 + 3 + 6 + 6 + 9 + 3 + 6 + 6 = 48
Σ (m − 1)² = 2(4 + 8·1 + 3·4) = 48

Multiplication by the signs p and δ does not change these sums. The ten characters differ from one another, and there are ten classes, so the list is complete.

In the representation on all 84 displacement components, an atom that moves to another site contributes nothing to the diagonal. An atom that stays contributes t. Hence

χ(R) = N t.

This is 84 for E, −2 for C2', 4 for σh, 10 for σd, and zero for the other classes. Orthogonality of characters gives the number of copies of a species Γ as

n(Γ) = (1/48) Σ_R χ_Γ(R) χ(R).

With the class sizes inserted and d the dimension of Γ,

n(Γ) = [84d − 12χ_Γ(C2') + 12χ_Γ(σh) + 60χ_Γ(σd)]/48
= [7d − χ_Γ(C2') + χ_Γ(σh) + 5χ_Γ(σd)]/4.

Species by species:

A1g: (7 − 1 + 1 + 5)/4 = 3
A2g: (7 + 1 + 1 − 5)/4 = 1
Eg: (14 − 0 + 2 + 0)/4 = 4
T1g: (21 + 1 − 1 − 5)/4 = 4
T2g: (21 − 1 − 1 + 5)/4 = 6
A1u: (7 − 1 − 1 − 5)/4 = 0
A2u: (7 + 1 − 1 + 5)/4 = 3
Eu: (14 − 0 − 2 + 0)/4 = 3
T1u: (21 + 1 + 1 + 5)/4 = 7
T2u: (21 − 1 + 1 − 5)/4 = 4

These copies include the rigid motions. A translation is an ordinary vector, with character t, and takes one T1u. A small rotation is described by an axial vector, which gains the extra factor δ, and takes one T1g. What remains is

Γ_vib = 3A1g + A2g + 4Eg + 3T1g + 6T2g + 3A2u + 3Eu + 6T1u + 4T2u.

The dimensions add up to 3 + 1 + 8 + 9 + 18 + 3 + 6 + 18 + 12 = 78 = 3·28 − 6, as they must.

**(b) The selection rule**

Let Q stand for the mass-weighted normal coordinates and write the induced dipole as μ = MQ. Rotating or reflecting the displaced cage transforms the dipole in the same way, so

M D(R) = R M for every R,

where D(R) acts on the coordinates. Restrict M to the coordinates of one irreducible set. The coordinates that M sends to zero form an invariant subspace of the set, and the dipoles that it produces form an invariant subspace of ordinary space. Both spaces are irreducible. Therefore M either vanishes on the set or maps it one-to-one onto the three dipole components. The second case requires the set to transform as a vector, which is T1u.

For a T1u set with coordinates Qx, Qy, Qz, M commutes with all R. Commuting with the half turns about the cube axes makes it diagonal, and commuting with C3 makes its diagonal entries equal. Thus

μ = c (Qx, Qy, Qz),

with one constant c for each level.

For a harmonic mode of frequency ω, Q = (A + A†)/√(2ω), where A and A† lower and raise the quantum number. Hence

⟨1|Q|0⟩ = 1/√(2ω).

The oscillator strength, averaged over orientations, is

f_mode = (2/3) ω |∂μ/∂Q|² |⟨1|Q|0⟩|² = |∂μ/∂Q|²/3.

Each of the three partners gives c²/3, so the whole level has

f = c².

There are exactly six infrared-allowed fundamental levels, each triply degenerate, provided that no two T1u frequencies coincide by accident. T1u is a single species that occurs six times, so these are six levels of one species and not six species.

Symmetry fixes which constants c may differ from zero; it does not fix their values. A particular charge distribution could make one of the six vanish. The rule also concerns fundamentals. If the dipole has terms quadratic in Q, a combination of an A1g and a T1u vibration is allowed, because the product of these species is again T1u.

**(c) The same count from the sites**

A T1u displacement pattern is driven by a common vector F:

u_i = P_i F,

where P_i is a 3×3 matrix for atom i. Symmetry requires P_j = R P_i R⁻¹ when R carries atom i to atom j. One representative atom therefore determines a whole set of equivalent atoms. The operations that leave the representative in place form its site group S, and P_i must commute with all of them. By the argument of part (b), each T1u copy supplies one independent pattern, so counting the allowed matrices counts the copies.

For H and Si, S is C3v, of order 48/8 = 6. Let n be the unit vector along the threefold axis. The vector splits into a part along n and an irreducible pair across it, which leaves two independent matrices:

P = nnᵀ and P = 1 − nnᵀ.

The threefold rotation alone would also permit the matrix that turns F about n, but the mirrors reverse its sign and exclude it.

For O, S is C2v, of order 48/12 = 4. The edge direction, the radial direction and the tangential direction behave differently under S, so there are three projectors, one for each. For O at (0,b,b) these directions are (1,0,0), (0,1,1)/√2 and (0,1,−1)/√2.

The character formula for the number of commuting matrices, (1/|S|) Σ t² over S, agrees:

C3v: (9 + 2·0 + 3·1)/6 = 2
C2v: (9 + 1 + 1 + 1)/4 = 3

The total is 2 + 2 + 3 = 7. Setting P_i = 1 on every atom is the translation, so six vibrations remain. For each direction of F, the 84-dimensional problem thus reduces to a 7×7 matrix with one zero eigenvalue.

The count also has a useful division. Without hydrogen, the Si8O12 frame would have 2 + 3 − 1 = 4 allowed levels. The hydrogen atoms add two, one from motion along the Si–H direction and one from motion across it, although the true normal modes mix these patterns.

**(d) Strengths for fixed charges**

Let pattern k act on N_k equivalent atoms of mass m_k and charge q_k, with a projector of rank r_k. The sum of P_i over these atoms commutes with every operation, so it is a multiple of the unit matrix. Its trace is N_k r_k, hence

Σ_i P_i = g_k 1, g_k = N_k r_k/3.

Since P_i² = P_i, the pattern for a unit vector F has squared norm g_k. Different patterns are orthogonal, because they move different atoms or use orthogonal projectors. A normalized mass-weighted coordinate Q_k therefore displaces the atoms by

u_i = Q_k P_i F/√(m_k g_k).

The dipole follows by summation:

μ = q_k Σ_i u_i = Q_k q_k g_k F/√(m_k g_k) = d_k Q_k F,
d_k = q_k √(g_k/m_k).

If a normal mode has normalized coefficients c_k in the seven patterns, then

f = (Σ_k d_k c_k)².

Contributions are added before squaring, so motions of different elements can reinforce or cancel each other.

The seven eigenvectors, translation included, form a complete orthonormal set. Their strengths therefore add up to Σ_k d_k². The translation has coefficients proportional to √(m_k g_k), and its dipole is proportional to

Σ_k q_k g_k = Σ_i q_i = 0,

because the ranks in each set of equivalent atoms add up to three. The translation thus contributes nothing in a neutral cage, and

Σ f = Σ_k q_k² g_k/m_k = Σ_i q_i²/m_i.

In this charge model the total depends on charges and masses, but not on the springs. For given charges and masses, the springs decide how it is shared among the six levels. If the charges change as the atoms move, d_k changes and this sum rule no longer holds in this form. The selection rule of part (b) remains.

**(e) Two ways to lose the symmetry**

First, move O from (0,b,b) to (0,b+s,b−s), and the other O atoms correspondingly. Operations with p = +1 preserve this arrangement. Those with p = −1 turn s into −s. The shift therefore has species A2g, and the remaining group is Th, with 24 operations. On these operations the characters t and pt are equal, so T1u and T2u merge into one species, Tu, to which the dipole belongs. The allowed number becomes

6 + 4 = 10.

The sites confirm it. The site group of H and Si is now C3, which permits (9 + 0 + 0)/3 = 3 matrices each. That of O contains one mirror and permits (9 + 1)/2 = 5. After removal of the translation, 3 + 3 + 5 − 1 = 10.

For small s, a former T2u level well separated in frequency from the T1u levels acquires a dipole derivative linear in s. Its strength therefore starts at order s². The number of allowed levels jumps at once, whereas the spectrum changes gradually.

Second, replace one H atom by a heavier isotope. The equilibrium structure keeps its shape, but the vibrations now have just the symmetry operations that leave this corner in place. They form C3v: E, two C3 and three mirrors of type σd. The displacement characters are 84, 0 and 10, so

A1: (84 + 30)/6 = 19
A2: (84 − 30)/6 = 9
E: (2·84)/6 = 28.

Translations take A1 + E and rotations take A2 + E, which leaves 18A1 + 8A2 + 26E. The dipole has species A1 + E. Hence 18 + 26 = 44 levels are allowed instead of six. Many of the new lines may be weak, since one changed mass perturbs the cage only locally. The same count holds if the corner H is replaced by another single atom on the threefold axis and the relaxed cage keeps C3v. The number six therefore need not hold for a cage that is bonded into a dielectric film through some of its corners. There the vibrations of the cage also mix with those of the surrounding network, which this count for an isolated cage leaves out.

**(f) A spring model**

The coordinates give an Si–H length of 1.472 angstrom, an Si–O length of 1.603 angstrom and an Si–O–Si angle of 138.7°. The masses of H, Si and O are set to 1, 28 and 16 u, and the charges to −0.2, +1.4 and −0.8 e. The cage is neutral:

8(−0.2 + 1.4) + 12(−0.8) = 0.

All pairs of atoms are joined by springs at their rest lengths. The constants, in eV/angstrom², are 17 for Si–H bonds, 30 for Si–O bonds, 4 for two O atoms bonded to the same Si, 2 for H and O attached to the same Si, and 0.2 for every other pair. If n is the unit vector along a pair, its length changes to first order by n·(u_i − u_j), and its energy is

½k[n·(u_i − u_j)]².

Second-order changes of length do not matter here, because the springs carry no tension. These round values define a model; they do not predict the measured spectrum of the molecule.

Diagonalization gives 78 vibrations in 33 distinct levels. Of these, 19 are triply degenerate, but just six are infrared-active. Triple degeneracy is thus not enough: T1g, T2g and T2u levels have it and remain dark. The active levels are as follows, with the shares of H, Si and O in the mass-weighted motion.

1: 0.0372 eV (300 cm⁻¹), f = 1.41×10⁻⁴; 0.015, 0.700, 0.284
2: 0.0462 eV (373 cm⁻¹), f = 0.62×10⁻⁴; 0.001, 0.162, 0.836
3: 0.0781 eV (630 cm⁻¹), f = 0.35×10⁻⁴; 0.054, 0.318, 0.627
4: 0.0881 eV (711 cm⁻¹), f = 2.41×10⁻⁴; 0.917, 0.060, 0.023
5: 0.1460 eV (1177 cm⁻¹), f = 1.96×10⁻⁴; 0.013, 0.211, 0.776
6: 0.3170 eV (2557 cm⁻¹), f = 0.71×10⁻⁴; 0.980, 0.019, 0.001

Levels 4 and 6 are mostly hydrogen motion and the other four mostly frame motion, in line with the division 2 + 4 found in part (c). The stiff Si–H spring acts along the bond and, to this order, not across it. This suggests a bond stretch for level 6 and a sideways motion for level 4, although the shares alone do not separate the two directions.

The sum rule can be evaluated by hand:

Σ q²/m = 8(0.04)/1 + 8(1.96)/28 + 12(0.64)/16
= 0.32 + 0.56 + 0.48 = 1.36 e²/u.

In atomic units this is 7.461×10⁻⁴, equal to the sum of the six computed strengths. Level 4 carries 2.41/7.46, or 32 percent, and the weakest, level 3, carries 5 percent. None of the six is accidentally dark in this model.

Level 4 also shows the effect of adding dipoles before squaring. Hydrogen supplies 0.32/1.36 of Σ d_k², which is 1.76×10⁻⁴. With a hydrogen share of 0.917, the Cauchy–Schwarz inequality limits the strength from hydrogen alone to

0.917 × 1.76×10⁻⁴ = 1.61×10⁻⁴.

The computed value is 2.41×10⁻⁴. For Si and O together, which supply 1.04/1.36 of Σ d_k² and have a share of 0.083, the same inequality gives the limit

0.083 × 5.71×10⁻⁴ = 0.47×10⁻⁴.

Two dipoles of opposite sign would give a strength no larger than the greater of these two limits. The small Si and O motions must therefore reinforce the hydrogen dipole.

For the Th case, each O atom is shifted by 0.10 angstrom in each of two coordinates, and the springs are given new rest lengths. Ten triply degenerate levels are then active, as predicted. Their strengths range from 6.7×10⁻⁸ to 2.4×10⁻⁴. The weakest has about 10⁻⁴ of the total strength of the undistorted cage, so a level can be allowed by symmetry and still be hard to observe. The numerical output below gives the energies and strengths of the six levels of the Oh cage, and the smallest and largest strengths of the Th cage, with more digits.

Computed values

```
coordinates h, a, b: 2.35, 1.50, 1.90 angstrom
Si-H, Si-O lengths: 1.472, 1.603 angstrom
Si-O-Si angle: 138.7 degrees
H: mass 1 u, charge -0.2 e, site order 6, T1u copies 2
Si: mass 28 u, charge +1.4 e, site order 6, T1u copies 2
O: mass 16 u, charge -0.8 e, site order 4, T1u copies 3
spring Si-H bond: 17.0 eV/angstrom^2, 8 pairs
spring Si-O bond: 30.0 eV/angstrom^2, 24 pairs
spring O-O at one Si: 4.0 eV/angstrom^2, 24 pairs
spring H-O at one Si: 2.0 eV/angstrom^2, 24 pairs
spring, every other pair: 0.2 eV/angstrom^2, 298 pairs
class: size, N_R, tr R, total character, vibrational character
E: 1, 28, 3, 84, 78
C3: 8, 4, 0, 0, 0
C2': 6, 2, -1, -2, 0
C4: 6, 0, 1, 0, -2
C2: 3, 0, -1, -0, 2
i: 1, 0, -3, -0, 0
S4: 6, 0, -1, -0, 0
S6: 8, 0, 0, 0, 0
sigma_h: 3, 4, 1, 4, 4
sigma_d: 6, 10, 1, 10, 10
vibrational multiplicities: A1g 3, A2g 1, Eg 4, T1g 3, T2g 6, A1u 0, A2u 3, Eu 3, T1u 6, T2u 4
vibrational modes: 78; distinct levels: 33
triply degenerate levels: 19; infrared-active: 6
T1u level: energy, wavenumber, f, shares of H / Si / O in motion
1: 0.03722 eV, 300.2 cm^-1, 1.406e-04, 0.015 / 0.700 / 0.284
2: 0.04624 eV, 373.0 cm^-1, 6.218e-05, 0.001 / 0.162 / 0.836
3: 0.07810 eV, 629.9 cm^-1, 3.514e-05, 0.054 / 0.318 / 0.627
4: 0.08809 eV, 710.5 cm^-1, 2.414e-04, 0.917 / 0.060 / 0.023
5: 0.14595 eV, 1177.2 cm^-1, 1.958e-04, 0.013 / 0.211 / 0.776
6: 0.31703 eV, 2557.0 cm^-1, 7.096e-05, 0.980 / 0.019 / 0.001
sum of f over levels: 7.4607e-04
sum of q^2/m over atoms: 7.4607e-04
largest f outside T1u (rounding error): 5.6e-31
Th cage: oxygen shift 0.10 angstrom in each of two coordinates, 24 operations kept
Th cage: infrared-active triply degenerate levels: 10
Th cage: smallest and largest active f: 6.72e-08, 2.39e-04
```
